# The Best Bit-Line Capacitance for Nondestructive Capacitive Reading: a numerical check

```python
"""
Capacitive, nondestructive reading of a two-state ferroelectric capacitor.

Result under test: a cell of small-signal capacitance C1 or C2 joins a plate
line, stepped by V, to a floating bit line of capacitance CB. The difference
of the two bit-line voltages is largest at CB = sqrt(C1*C2), where it equals
V*(sqrt(C1)-sqrt(C2))/(sqrt(C1)+sqrt(C2)).

Units inside the program: capacitance fF, voltage V, charge fC, time ps
(resistance in kOhm, since 1 kOhm * 1 fF = 1 ps), unless a name or comment
says otherwise; read_time and the Merz switching times are in seconds.
Material inputs are rough typical values for hafnium-zirconium oxide films.
"""
import numpy as np
from scipy.constants import epsilon_0, k as boltzmann
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar


def bitline_voltage(cell, bitline, step, slope=0.0):
    """Solve charge balance; cell charge is cell*(v + slope*v**2/2)."""
    def imbalance(vb):
        v = step - vb
        return cell * (v + 0.5 * slope * v * v) - bitline * vb
    return brentq(imbalance, 0.0, step, xtol=1e-16, rtol=1e-14)


def signal(c1, c2, bitline, step, slope1=0.0, slope2=0.0):
    return (bitline_voltage(c1, bitline, step, slope1)
            - bitline_voltage(c2, bitline, step, slope2))


def maximize_positive(function, low=1e-3, high=1e4):
    """Search on a logarithmic axis; return position and maximum."""
    found = minimize_scalar(lambda u: -function(np.exp(u)),
                            bounds=(np.log(low), np.log(high)),
                            method="bounded", options={"xatol": 1e-9})
    return np.exp(found.x), -found.fun


def close(a, b, relative):
    return abs(a - b) <= relative * abs(b)


# ---------- inputs of the example ----------
thickness_nm = 10.0
area_um2 = 0.25
eps_high, eps_low = 36.0, 30.0
step = 0.3
long_bitline = 60.0
resistance_kohm = 10.0
read_time_ns = 10.0
temperature = 273.15 + 85.0
spread = 0.02                 # relative standard deviation of capacitance
slope = 0.2                   # relative capacitance change per volt
internal_bias = 0.3           # MV/cm, acts against the high-C state
merz_field, merz_time = 12.0, 1e-9    # MV/cm, s
film_leakage = 1e-7           # A/cm2
bitline_leakage = 1e-11       # A
breakdown_field = 4.0         # MV/cm


def plate_capacitance(eps, area):
    return epsilon_0 * eps * area * 1e-12 / (thickness_nm * 1e-9) * 1e15


c1 = plate_capacitance(eps_high, area_um2)
c2 = plate_capacitance(eps_low, area_um2)
best = np.sqrt(c1 * c2)

# ---------- divider law and time constant from the time-domain circuit ----
for cell in (c1, c2):
    tau = resistance_kohm * cell * best / (cell + best)
    run = solve_ivp(
        lambda t, q: (step - q / cell - q / best) / resistance_kohm,
        (0.0, 40 * tau), [0.0], t_eval=[tau, 40 * tau],
        method="DOP853", rtol=1e-10, atol=1e-13)
    early, final = run.y[0] / best
    assert close(final, step * cell / (cell + best), 1e-7)
    assert close(early / final, 1 - np.exp(-1), 1e-6)

# ---------- position, height, uniqueness and shape of the maximum ----------
for a, b in ((c1, c2), (5.0, 1.0), (100.0, 1.0)):
    where, height = maximize_positive(lambda cb: signal(a, b, cb, step))
    middle = np.sqrt(a * b)
    ratio = np.sqrt(a / b)
    # a flat maximum limits the position found to about sqrt(round-off)
    assert close(where, middle, 1e-4)
    assert close(height, step * (ratio - 1) / (ratio + 1), 1e-9)
    assert close(height, step * np.tanh(np.log(a / b) / 4), 1e-9)
    grid = np.geomspace(middle / 300, middle * 300, 201)
    values = np.array([signal(a, b, cb, step) for cb in grid])
    assert np.all(np.diff(values[:101]) > 0)
    assert np.all(np.diff(values[100:]) < 0)
    x = grid / middle
    shape = (2 + ratio + 1 / ratio) / (x + 1 / x + ratio + 1 / ratio)
    assert np.allclose(values / height, shape, rtol=1e-8)
    # transferred charge difference has no interior maximum
    charge = grid * values
    assert np.all(np.diff(charge) > 0)
    far = 1e6 * middle
    assert close(far * signal(a, b, far, step), step * (a - b), 1e-4)

found_best, found_peak = maximize_positive(
    lambda cb: signal(c1, c2, cb, step))
v1 = bitline_voltage(c1, best, step)
v2 = bitline_voltage(c2, best, step)
peak = v1 - v2
long_signal = signal(c1, c2, long_bitline, step)
double_signal = signal(c1, c2, 2 * best, step)

# ---------- best cell area for a given bit line ----------
best_area, area_peak = maximize_positive(
    lambda area: signal(plate_capacitance(eps_high, area),
                        plate_capacitance(eps_low, area),
                        long_bitline, step), 1e-3, 1e3)
area_formula = area_um2 * long_bitline / best
assert close(best_area, area_formula, 1e-4)
assert close(area_peak, peak, 1e-8)

# ---------- fixed limit on cell voltage instead of fixed step ----------
cell_limit = 0.15


def limited_read(bitline):
    unit1 = bitline_voltage(c1, bitline, 1.0)
    unit2 = bitline_voltage(c2, bitline, 1.0)
    allowed_step = cell_limit / max(1 - unit1, 1 - unit2)
    return allowed_step, allowed_step * (unit1 - unit2)


limited_values = []
for cb in np.geomspace(best / 30, best * 30, 41):
    allowed, limited = limited_read(cb)
    assert close(allowed, cell_limit * (1 + c2 / cb), 1e-9)
    assert close(limited, cell_limit * (c1 - c2) / (c1 + cb), 1e-8)
    limited_values.append(limited)
assert np.all(np.diff(limited_values) < 0)

# ---------- reset noise: thermal average over the stored energy ----------
thermal_energy = boltzmann * temperature


def reset_noise(cell, bitline):
    return np.sqrt(thermal_energy / ((cell + bitline) * 1e-15))


trial = np.linspace(-0.01, 0.01, 20001)
energy = 0.5 * c1 * 1e-15 * trial**2 + 0.5 * best * 1e-15 * trial**2
weight = np.exp(-energy / thermal_energy)
thermal_rms = np.sqrt(np.sum(weight * trial**2) / np.sum(weight))
assert close(reset_noise(c1, best), thermal_rms, 1e-8)


def noise_separation(a, b, bitline):
    return signal(a, b, bitline, step) / (
        reset_noise(a, bitline) + reset_noise(b, bitline))


equal_limit, _ = maximize_positive(
    lambda cb: noise_separation(1.001, 1.0, cb))
assert close(equal_limit, 2 * np.sqrt(1.001), 1e-3)
noise_best, noise_peak = maximize_positive(
    lambda cb: noise_separation(c1, c2, cb))

# ---------- spread of cell capacitance ----------


def voltage_spread(cell, bitline):
    return 0.5 * (bitline_voltage(cell * (1 + spread), bitline, step)
                  - bitline_voltage(cell * (1 - spread), bitline, step))


for cb in (best, long_bitline):
    for cell in (c1, c2):
        linear = spread * step * cell * cb / (cell + cb)**2
        # central difference has a relative error of order spread squared
        assert close(voltage_spread(cell, cb), linear, 1e-3)


def spread_separation(bitline):
    return signal(c1, c2, bitline, step) / (
        voltage_spread(c1, bitline) + voltage_spread(c2, bitline))


assert close(spread_separation(long_bitline), spread_separation(best), 0.02)

# ---------- field-dependent capacitance, both pulse polarities ----------
toward_best, toward_peak = maximize_positive(
    lambda cb: signal(c1, c2, cb, step, slope, -slope))
away_best, away_peak = maximize_positive(
    lambda cb: signal(c1, c2, cb, step, -slope, slope))
assert away_peak < peak < toward_peak

# ---------- reduced contrast, leakage and repeated-read disturb ----------
c1_fast = plate_capacitance(0.5 * (eps_high + eps_low), area_um2)
fast_signal = signal(c1_fast, c2, best, step)
read_time = read_time_ns * 1e-9
node_farad = (c1 + best) * 1e-15
film_droop = film_leakage * area_um2 * 1e-8 * read_time / node_farad
line_droop = bitline_leakage * read_time / node_farad


def cell_field(cell, bitline):
    volts = step - bitline_voltage(cell, bitline, step)
    return volts / (thickness_nm * 1e-7) / 1e6


def merz(field):
    return merz_time * np.exp(merz_field / field)


def reads_to_one_percent(bitline):
    total = internal_bias + cell_field(c1, bitline)
    return -np.log(0.99) * merz(total) / read_time


assert reads_to_one_percent(long_bitline) < reads_to_one_percent(best)
settling = resistance_kohm * c1 * best / (c1 + best)

# ---------- output ----------
print(f"film thickness {thickness_nm:.0f} nm, area {area_um2:.2f} um2")
print(f"relative permittivities {eps_high:.0f} and {eps_low:.0f}")
print(f"plate step V = {step:.2f} V")
print(f"C1 = {c1:.3f} fF, C2 = {c2:.3f} fF")
print(f"best CB, sqrt(C1 C2) = {best:.3f} fF")
print(f"best CB, numerical search = {found_best:.3f} fF")
print(f"bit-line levels at best CB: {v1*1e3:.2f} and {v2*1e3:.2f} mV")
print(f"largest signal = {peak*1e3:.2f} mV")
print(f"largest signal, numerical search = {found_peak*1e3:.2f} mV")
print(f"largest signal / step = {peak/step:.4f}")
print(f"signal at twice best CB = {double_signal*1e3:.2f} mV")
print(f"  as fraction of largest = {double_signal/peak:.3f}")
print(f"signal at CB = {long_bitline:.0f} fF: {long_signal*1e3:.2f} mV")
print(f"  as fraction of largest = {long_signal/peak:.3f}")
print(f"best area for that bit line = {best_area:.3f} um2")
print(f"signal with that area = {area_peak*1e3:.2f} mV")
print(f"cell-voltage limit U = {cell_limit:.2f} V; step and signal:")
for label, cb in (("best/4", best / 4), ("best", best),
                  ("long line", long_bitline)):
    allowed, limited = limited_read(cb)
    print(f"  CB {label} = {cb:.2f} fF: {allowed:.3f} V, "
          f"{limited*1e3:.2f} mV")
print(f"capacitance slope magnitude = {slope:.2f} per V")
print(f"pulse toward switching C1: best CB {toward_best:.2f} fF, "
      f"signal {toward_peak*1e3:.2f} mV")
print(f"opposite pulse: best CB {away_best:.2f} fF, "
      f"signal {away_peak*1e3:.2f} mV")
print(f"signal with half the contrast = {fast_signal*1e3:.2f} mV")
print(f"relative capacitance spread = {spread*100:.0f} %")
print(f"voltage spread, C1 at best CB = {voltage_spread(c1,best)*1e3:.2f} mV")
print(f"signal/(sum of spreads), best CB = {spread_separation(best):.2f}")
print(f"signal/(sum of spreads), long line = "
      f"{spread_separation(long_bitline):.2f}")
print(f"temperature for noise = {temperature:.2f} K")
print(f"reset noise, C1 at best CB = {reset_noise(c1,best)*1e3:.3f} mV")
print(f"CB best against reset noise alone = {noise_best:.2f} fF")
print(f"signal/(sum of noises): {noise_separation(c1,c2,best):.2f} at "
      f"sqrt(C1 C2), {noise_peak:.2f} at noise optimum")
print(f"read time = {read_time_ns:.0f} ns, R = {resistance_kohm:.0f} kOhm")
print(f"settling time constant = {settling:.1f} ps")
print(f"film leakage {film_leakage:.0e} A/cm2: error {film_droop*1e9:.2f} nV")
print(f"bit-line leakage {bitline_leakage*1e12:.0f} pA: "
      f"error {line_droop*1e6:.2f} uV")
print(f"read field on C1 at best CB = {cell_field(c1,best):.3f} MV/cm")
print(f"read field on C1, long line = "
      f"{cell_field(c1,long_bitline):.3f} MV/cm")
print(f"rough breakdown field = {breakdown_field:.0f} MV/cm")
print(f"internal bias field = {internal_bias:.1f} MV/cm")
print(f"Merz field {merz_field:.0f} MV/cm, prefactor {merz_time*1e9:.0f} ns")
print(f"Merz time at rest = {merz(internal_bias):.1e} s")
print(f"back-to-back reads to 1 % switching, best CB = {reads_to_one_percent(best):.1e}")
print(f"back-to-back reads to 1 % switching, long line = "
      f"{reads_to_one_percent(long_bitline):.1e}")
print("PASS")
```

Printed output:

```
film thickness 10 nm, area 0.25 um2
relative permittivities 36 and 30
plate step V = 0.30 V
C1 = 7.969 fF, C2 = 6.641 fF
best CB, sqrt(C1 C2) = 7.274 fF
best CB, numerical search = 7.274 fF
bit-line levels at best CB: 156.83 and 143.17 mV
largest signal = 13.66 mV
largest signal, numerical search = 13.66 mV
largest signal / step = 0.0455
signal at twice best CB = 12.15 mV
  as fraction of largest = 0.889
signal at CB = 60 fF: 5.28 mV
  as fraction of largest = 0.386
best area for that bit line = 2.062 um2
signal with that area = 13.66 mV
cell-voltage limit U = 0.15 V; step and signal:
  CB best/4 = 1.82 fF: 0.698 V, 20.35 mV
  CB best = 7.27 fF: 0.287 V, 13.07 mV
  CB long line = 60.00 fF: 0.167 V, 2.93 mV
capacitance slope magnitude = 0.20 per V
pulse toward switching C1: best CB 8.35 fF, signal 15.99 mV
opposite pulse: best CB 6.01 fF, signal 11.53 mV
signal with half the contrast = 7.14 mV
relative capacitance spread = 2 %
voltage spread, C1 at best CB = 1.50 mV
signal/(sum of spreads), best CB = 4.56
signal/(sum of spreads), long line = 4.55
temperature for noise = 358.15 K
reset noise, C1 at best CB = 0.570 mV
CB best against reset noise alone = 14.58 fF
signal/(sum of noises): 11.72 at sqrt(C1 C2), 12.77 at noise optimum
read time = 10 ns, R = 10 kOhm
settling time constant = 38.0 ps
film leakage 1e-07 A/cm2: error 0.16 nV
bit-line leakage 10 pA: error 6.56 uV
read field on C1 at best CB = 0.143 MV/cm
read field on C1, long line = 0.265 MV/cm
rough breakdown field = 4 MV/cm
internal bias field = 0.3 MV/cm
Merz field 12 MV/cm, prefactor 1 ns
Merz time at rest = 2.4e+08 s
back-to-back reads to 1 % switching, best CB = 5.8e+08
back-to-back reads to 1 % switching, long line = 1.7e+06
PASS
```
